# LinK exchange: early loop exits and when the work is linear: a program that tests the result

```python
"""LinK exchange: early exits are lossless, and what density decay does to work.

K[l,s] = sum_mn P[m,n] (m l|n s), with P the one-spin density, P S P = P.
A shell quartet is kept if |P[m,n]| Q[m,l] Q[n,s] > tau, Q = sqrt((ml|ml)).
Claims tested: presorted loops find exactly this set with few threshold tests;
idempotency alone bounds the number of large density elements per row;
exponential decay gives a density range logarithmic in the threshold, while a
one-dimensional metal has a range inversely proportional to the threshold.
Model chains: one s Gaussian per site, half-filled nearest-neighbour hopping.
"""
import numpy as np
from pyscf import gto, scf

ALPHA = 0.5       # Gaussian exponent, bohr^-2
SPACING = 2.0     # site spacing, bohr
HOPPINGS = {"insulator": (1.5, 0.5), "metal": (1.0, 1.0)}


def link_search(pair_bound, density_bound, tau):
    """Return flat indices of kept ordered quartets and number of tests."""
    n = len(pair_bound)
    partner_order = np.argsort(-pair_bound, axis=1).tolist()
    largest = pair_bound.max(axis=1)
    density_order = np.argsort(-density_bound * largest, axis=1).tolist()
    q, p = pair_bound.tolist(), density_bound.tolist()
    kept, tests = [], 0
    for mu in range(n):
        for lam in partner_order[mu]:
            before_bra = len(kept)
            for nu in density_order[mu]:
                before_nu = len(kept)
                weight = p[mu][nu] * q[mu][lam]
                base = ((mu * n + lam) * n + nu) * n
                row = q[nu]
                for sig in partner_order[nu]:
                    tests += 1
                    if weight * row[sig] <= tau:
                        break
                    kept.append(base + sig)
                if len(kept) == before_nu:
                    break
            if len(kept) == before_bra:
                break
    return np.array(kept, dtype=np.int64), tests


def contract_exchange(integrals, density):
    return np.tensordot(density, integrals, axes=([0, 1], [0, 2]))


# ---------- real molecules: six H2 in a row ----------
BOND, SEPARATION, MOLECULES = 1.4, 5.0, 6
atoms = [("H", (0.0, 0.0, SEPARATION * i + shift))
         for i in range(MOLECULES) for shift in (0.0, BOND)]
mol = gto.M(atom=atoms, unit="Bohr", basis="6-31g**", verbose=0)
mf = scf.RHF(mol)
mf.conv_tol = 1e-10
mf.kernel()
assert mf.converged
P_mol = np.asarray(mf.make_rdm1()) / 2
K_ref = np.asarray(mf.get_k(mol, P_mol))
eri = mol.intor("int2e")
nao, nsh = mol.nao, mol.nbas
starts = mol.ao_loc_nr()
shell_of = np.repeat(np.arange(nsh), np.diff(starts))
Q_fun = np.sqrt(np.maximum(np.einsum("mlml->ml", eri), 0.0))


def shell_max(matrix):
    rows = np.maximum.reduceat(np.abs(matrix), starts[:-1], axis=0)
    return np.maximum.reduceat(rows, starts[:-1], axis=1)


Q_sh, P_sh = shell_max(Q_fun), shell_max(P_mol)
pair_product = Q_fun[:, :, None, None] * Q_fun[None, None, :, :]
assert np.all(np.abs(eri) <= pair_product + 1e-10)
print(f"H2 row: bond {BOND} bohr, spacing {SEPARATION} bohr, {MOLECULES} molecules")
print(f"RHF/6-31G** energy {mf.e_tot:.6f} Eh; {nao} functions, {nsh} shells")
print(f"exchange energy {-np.sum(P_mol * K_ref):.6f} Eh; all quartets {nsh**4}")
i_tri, j_tri = np.tril_indices(nsh)
for tau in (1e-4, 1e-6, 1e-8):
    kept, tests = link_search(Q_sh, P_sh, tau)
    mask = np.zeros(nsh**4, dtype=bool)
    mask[kept] = True
    mask = mask.reshape((nsh,) * 4)
    full_scan = (P_sh[:, None, :, None] * Q_sh[:, :, None, None]
                 * Q_sh[None, None, :, :]) > tau
    assert np.array_equal(mask, full_scan)
    assert tests <= 3 * len(kept) + nsh
    schwarz_only = np.count_nonzero(
        Q_sh[:, :, None, None] * Q_sh[None, None, :, :] > tau)
    fun_mask = mask[np.ix_(shell_of, shell_of, shell_of, shell_of)]
    K_link = contract_exchange(eri * fun_mask, P_mol)
    bound = contract_exchange(pair_product * ~fun_mask, np.abs(P_mol))
    error = np.abs(K_link - K_ref)
    assert np.all(error <= bound + 1e-10)
    energy_error = -np.sum(P_mol * (K_link - K_ref))
    print(f"tau {tau:.0e} Eh: kept {len(kept)}, tests {tests}, "
          f"Schwarz only {schwarz_only}")
    print(f"  max K error {error.max():.2e} Eh, bound {bound.max():.2e} Eh, "
          f"Ex error {energy_error:.2e} Eh")
    if tau == 1e-6:
        merged = mask | mask.transpose(1, 0, 2, 3)
        merged = merged | merged.transpose(0, 1, 3, 2)
        merged = merged | merged.transpose(2, 3, 0, 1)
        distinct = np.count_nonzero(np.tril(merged[i_tri, j_tri][:, i_tri, j_tri]))
        npair = len(i_tri)
        fun_mask = merged[np.ix_(shell_of, shell_of, shell_of, shell_of)]
        merged_error = np.abs(contract_exchange(eri * fun_mask, P_mol) - K_ref)
        assert np.all(merged_error <= bound + 1e-10)
        print(f"  merged: {distinct} of {npair * (npair + 1) // 2} distinct "
              f"quartets, max K error {merged_error.max():.2e} Eh")
del eri, pair_product, fun_mask

# ---------- model chains ----------
self_repulsion = 2 * np.sqrt(ALPHA / np.pi)   # (mm|mm) in hartree


def chain_density(n, hoppings, ring=False):
    site = np.arange(n)
    distance = np.abs(site[:, None] - site[None, :])
    if ring:
        distance = np.minimum(distance, n - distance)
    overlap = np.exp(-ALPHA * (SPACING * distance) ** 2 / 2)
    hamiltonian = np.zeros((n, n))
    for i in range(n if ring else n - 1):
        j = (i + 1) % n
        hamiltonian[i, j] = hamiltonian[j, i] = -hoppings[i % 2]
    occupied = np.linalg.eigh(hamiltonian)[1][:, :n // 2]
    s_val, s_vec = np.linalg.eigh(overlap)
    orbitals = (s_vec / np.sqrt(s_val)) @ (s_vec.T @ occupied)
    return orbitals @ orbitals.T, overlap, s_val[0]


def count_kept(density, tau):
    """Count quartets directly from the inequality, by pair displacement."""
    n, size = len(density), np.abs(density)
    def pair(d):
        return np.sqrt(self_repulsion) * np.exp(-ALPHA * (SPACING * d) ** 2 / 2)
    reach = 0
    while pair(reach + 1) * pair(0) * size.max() > tau:
        reach += 1
    total = 0
    for d1 in range(-reach, reach + 1):
        rows = size[max(0, -d1):n - max(0, d1)]
        for d2 in range(-reach, reach + 1):
            block = rows[:, max(0, -d2):n - max(0, d2)]
            total += np.count_nonzero(block > tau / (pair(d1) * pair(d2)))
    return total


small = gto.M(atom=[("H", (0, 0, SPACING * i)) for i in range(4)], unit="Bohr",
              basis={"H": [[0, [ALPHA, 1.0]]]}, verbose=0)
small_q = np.sqrt(np.einsum("mlml->ml", small.intor("int2e")))
assert np.allclose(small_q, np.sqrt(self_repulsion) * small.intor("int1e_ovlp"),
                   atol=1e-8)

sizes = (64, 128, 256, 512, 1024)
density, smallest = {}, {}
for name, hoppings in HOPPINGS.items():
    for n in sizes:
        P, S, s_min = chain_density(n, hoppings)
        density[name, n], smallest[n] = P, s_min
        assert np.all((P**2).sum(axis=1) <= np.diag(P) / s_min + 1e-10)
        assert np.diag(P).max() <= 1 / s_min
        if n == 64:
            assert np.allclose(P @ S @ P, P, atol=1e-10)
            kept, tests = link_search(np.sqrt(self_repulsion) * S, np.abs(P), 1e-6)
            assert len(kept) == count_kept(P, 1e-6)
            assert tests <= 3 * len(kept) + n
print(f"chain: exponent {ALPHA} bohr^-2, spacing {SPACING} bohr, "
      f"(mm|mm) {self_repulsion:.4f} Eh")
print(f"smallest overlap eigenvalue, 1024 sites: {smallest[1024]:.4f}")
print("kept quartets per site: N, insulator 1e-6, metal 1e-6, metal 1e-2 Eh")
cases = (("insulator", 1e-6), ("metal", 1e-6), ("metal", 1e-2))
counts = {}
for n in sizes:
    for name, tau in cases:
        counts[name, tau, n] = count_kept(density[name, n], tau)
    print(f"  {n:5d} " + " ".join(f"{counts[c + (n,)] / n:10.1f}" for c in cases))
growth = [np.log2(counts[c + (1024,)] / counts[c + (512,)]) for c in cases]
print("growth exponents, 512 to 1024 sites: " + " ".join(f"{g:.3f}" for g in growth))
assert growth[0] < 1.05 and growth[1] > 1.6 and growth[2] < 1.1

tight = {}
for name in HOPPINGS:
    pair_counts = [count_kept(density[name, n], 0.64 / n) for n in (512, 1024)]
    tight[name] = np.log2(pair_counts[1] / pair_counts[0])
    print(f"tau = 0.64/N Eh, {name}: growth exponent {tight[name]:.3f}")
assert tight["metal"] > 1.8 and tight["insulator"] < 1.45

taus = (1e-4, 1e-7, 1e-10)
per_site = [count_kept(density["insulator", 1024], t) / 1024 for t in taus]
steps = np.diff(np.sqrt(per_site))
print("insulator, 1024 sites, kept per site at tau 1e-4, 1e-7, 1e-10 Eh: "
      + " ".join(f"{c:.1f}" for c in per_site))
print(f"steps of square root of kept per site: {steps[0]:.2f} {steps[1]:.2f}")
assert abs(steps[1] / steps[0] - 1) < 0.10

# ---------- decay and range on a closed-shell ring, free of end effects ----------
RING = 802
rows = {name: np.abs(chain_density(RING, h, ring=True)[0][:2])
        for name, h in HOPPINGS.items()}


def density_range(name, eps):
    reach = 0
    for start in (0, 1):
        gap = np.abs(np.arange(RING) - start)
        gap = np.minimum(gap, RING - gap)
        reach = max(reach, int(gap[rows[name][start] > eps].max()))
    return reach


t1, t2 = HOPPINGS["insulator"]
rate = np.log(t1 / t2) / 2
near, far = (rows["insulator"][0, n:n + 4].max() for n in (20, 40))
measured_rate = np.log(near * np.sqrt(20) / (far * np.sqrt(40))) / 20
print(f"ring {RING} sites: insulator decay rate {measured_rate:.4f} per site, "
      f"formula {rate:.4f}")
assert abs(measured_rate - rate) < 0.02
ranges = [density_range("insulator", e) for e in (1e-2, 1e-4, 1e-6, 1e-8)]
print(f"insulator range at eps 1e-2, 1e-4, 1e-6, 1e-8: {ranges} sites")
assert abs(ranges[3] - ranges[1] - np.log(1e4) / rate) < 3
m = np.arange(-10, 11)
S_fermi = np.sum(np.exp(-ALPHA * (SPACING * m) ** 2 / 2) * np.cos(np.pi * m / 2))
print(f"overlap at the Fermi wavevector: {S_fermi:.4f}")
for eps in (1e-2, 5e-3):
    found, formula = density_range("metal", eps), 1 / (np.pi * eps * S_fermi)
    print(f"metal range at eps {eps:.0e}: {found} sites, formula {formula:.1f}")
    assert abs(found - formula) <= 2 + 0.03 * formula

# ---------- idempotent density without any spatial decay ----------
rng = np.random.default_rng(7)
partners = []
for n in (256, 1024):
    basis = np.linalg.qr(rng.standard_normal((n, n // 2)))[0]
    projector = basis @ basis.T
    number = np.count_nonzero(np.abs(projector) > 0.05, axis=1)
    assert np.all(number <= np.diag(projector) / 0.05**2)
    partners.append(number.mean())
    print(f"random projector N={n}: {number.mean():.2f} elements per row above 0.05")
assert partners[1] < partners[0]
print("success")
```

It prints:

```
H2 row: bond 1.4 bohr, spacing 5.0 bohr, 6 molecules
RHF/6-31G** energy -6.774981 Eh; 60 functions, 36 shells
exchange energy -3.961252 Eh; all quartets 1679616
tau 1e-04 Eh: kept 44068, tests 50728, Schwarz only 210208
  max K error 5.21e-04 Eh, bound 3.09e-03 Eh, Ex error -1.26e-03 Eh
tau 1e-06 Eh: kept 142786, tests 157602, Schwarz only 316400
  max K error 5.13e-06 Eh, bound 4.81e-05 Eh, Ex error -5.21e-06 Eh
  merged: 28757 of 222111 distinct quartets, max K error 3.66e-06 Eh
tau 1e-08 Eh: kept 252506, tests 272512, Schwarz only 431400
  max K error 5.73e-08 Eh, bound 4.41e-07 Eh, Ex error -1.26e-07 Eh
chain: exponent 0.5 bohr^-2, spacing 2.0 bohr, (mm|mm) 0.7979 Eh
smallest overlap eigenvalue, 1024 sites: 0.3006
kept quartets per site: N, insulator 1e-6, metal 1e-6, metal 1e-2 Eh
     64      582.9     1594.9       93.6
    128      620.5     2778.0      100.1
    256      639.2     4739.4      100.2
    512      648.6     7788.5      101.9
   1024      653.3    12927.5      102.9
growth exponents, 512 to 1024 sites: 1.010 1.731 1.013
tau = 0.64/N Eh, insulator: growth exponent 1.412
tau = 0.64/N Eh, metal: growth exponent 1.977
insulator, 1024 sites, kept per site at tau 1e-4, 1e-7, 1e-10 Eh: 240.0 942.0 2142.5
steps of square root of kept per site: 15.20 15.59
ring 802 sites: insulator decay rate 0.5488 per site, formula 0.5493
insulator range at eps 1e-2, 1e-4, 1e-6, 1e-8: [5, 13, 21, 29] sites
overlap at the Fermi wavevector: 0.9634
metal range at eps 1e-02: 33 sites, formula 33.0
metal range at eps 5e-03: 65 sites, formula 66.1
random projector N=256: 28.88 elements per row above 0.05
random projector N=1024: 2.36 elements per row above 0.05
success
```
